# Residual curvature of wafers bonded flat

**The statement under comment.** Two wafers of the same material, with thicknesses $h_1,h_2$ and initial spherical curvatures $k_1,k_2$, are held flat, bonded without slip and released. The stack takes the curvature

$$k=\frac{h_1^3k_1+h_2^3k_2}{(h_1+h_2)^3}.$$

**Conventions.** Wafer 1 lies below wafer 2, the $z$ axis points up, and $H=h_1+h_2$. The origin $z=0$ is the mid-plane of the flat stack. The wafer mid-planes then lie at $z_1=-h_2/2$ and $z_2=h_1/2$, and the bonded interface at $z_I=(h_1-h_2)/2$. A curvature is positive when the centre stands higher than the edge. Both $k_1$ and $k_2$ are counted in the orientation which the wafers have in the stack. Tensile strain is positive.

**Premises.** Both wafers are cubic crystals with (001) faces, are stress-free at their initial curvatures, and obey linear thin-plate theory, in which strains quadratic in the slope are dropped. The chucks exert no net in-plane force. The bond has no thickness and adds no strain, the temperature is constant, and gravity is left out.

## Comment 1. On "held flat"

**Problem.** Find the strain, net force and bending moment in wafer $i$ when it is pressed flat. Show that one elastic modulus suffices, whatever the in-plane angle between the two crystals.

**Solution.** A dome of curvature $\kappa$ has the mid-plane height $w=w_0-\kappa(x^2+y^2)/2$. Plate theory gives the bending strain $-(z-z_i)\,\partial^2w/\partial x^2=\kappa(z-z_i)$, and the same value along $y$. The elastic strain counts from the stress-free shape, so a change of curvature from $k_i$ to $0$ produces

$$\varepsilon_i=-k_i(z-z_i).$$

This strain is equal in both in-plane directions. With stiffnesses $C_{11},C_{12}$ and no stress normal to the plate, $C_{11}\varepsilon_z+2C_{12}\varepsilon=0$. Each in-plane stress is therefore

$$\sigma=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_z=M\varepsilon,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

An equal strain along $x$ and $y$ is unchanged by rotation about $z$, and so is the equal stress it causes. The modulus $M$ thus serves both wafers at any in-plane angle.

The strain is odd about the wafer's mid-plane, so the net force per unit width vanishes. The moment per unit width is

$$\int M\varepsilon_i\,(z-z_i)\,dz=-\frac{M k_i h_i^3}{12}.$$

Because the net force is zero, this moment has the same value about every parallel plane. It can therefore be carried over to the mid-plane of the stack unchanged.

## Comment 2. On "without slip"

**Problem.** Two equal wafers with the same curvature $k_0$ nest like stacked bowls. Why does the bonded pair not spring back to $k_0$ without stress?

**Solution.** Compare the two bonded faces in the flat state. At $z_I$ the distances from the wafer mid-planes are $z_I-z_1=h_1/2$ and $z_I-z_2=-h_2/2$. The face strains are $-k_1h_1/2$ in wafer 1 and $+k_2h_2/2$ in wafer 2. Their difference is

$$\Delta=\varepsilon_2(z_I)-\varepsilon_1(z_I)=\frac{k_1h_1+k_2h_2}{2}.$$

From the moment of bonding, both faces must stretch by equal amounts. Any later deformation adds the same strain to each, so $\Delta$ is locked in.

For the nested pair $\Delta=k_0h$. If both wafers returned to their stress-free shapes, both face strains would be zero and $\Delta$ would vanish. This would require the faces to slide over each other, which the bond forbids. The pair must settle at another curvature and keep some stress.

## Comment 3. On "released"

**Problem.** Find the curvature of the free stack from the balance of force and moment.

**Solution.** Starting from the flat bonded state, let the whole stack acquire a uniform strain $e$ and a curvature $k$. The added strain $e+kz$ is continuous across the bond. In wafer $i$ the total elastic strain is

$$\varepsilon_i=e+kz-k_i(z-z_i).$$

A free plate carries no net force and no net moment. Over the full thickness, the terms $kz$ and $k_i(z-z_i)$ integrate to zero, so

$$N=MHe=0\quad\Rightarrow\quad e=0.$$

For the moment about $z=0$, the integral of $z^2$ over the stack is $H^3/12$. Within wafer $i$,

$$\int z(z-z_i)\,dz=\int (z-z_i)^2dz+z_i\int(z-z_i)\,dz=\frac{h_i^3}{12}.$$

The total moment is therefore

$$\frac{M}{12}\left(kH^3-k_1h_1^3-k_2h_2^3\right)=0,$$

which yields the stated formula. The modulus cancels because it is common to both wafers.

The force and moment vanish at every point of the plate, so the plate-theory conditions at the free edge are met as well. These conditions concern the resultants over the full thickness; the stress at a given height need not vanish.

For $h_1=h_2$ the formula becomes $k=(k_1+k_2)/8$. Equal curvatures $k_1=k_2=k_0$ give $k=k_0/4$. Opposite curvatures $k_1=-k_2$ give a flat stack.

The last case shows why the orientation matters. Turning a wafer over makes its dome a bowl and reverses the sign of its curvature. Two equal wafers that both read $k_0$ with their polished faces up have opposite curvatures once they are bonded polished face to polished face.

## Comment 4. On the cube of the sum

**Problem.** The two wafers separately have bending stiffnesses proportional to $h_1^3$ and $h_2^3$. Where does the rest of $(h_1+h_2)^3$ come from, and what would happen if the faces could slide?

**Solution.** In the released stack, the mean strain of wafer $i$ is $kz_i$. The wafers therefore carry opposite in-plane forces per unit width,

$$N_1=-\frac{M h_1h_2k}{2},\qquad N_2=+\frac{M h_1h_2k}{2}.$$

Their lines of action are $H/2$ apart, so they form a couple $M h_1h_2Hk/4$. Each wafer also has its own bending moment $M(k-k_i)h_i^3/12$. The sum must vanish:

$$k\left(h_1^3+h_2^3+3h_1h_2H\right)=h_1^3k_1+h_2^3k_2.$$

The bracket equals $H^3$. The missing stiffness is thus the couple of the two in-plane forces, which shear transfer through the bond makes possible.

Now let the faces slide without friction while they are kept in contact at a common curvature. Each net in-plane force is zero, the couple disappears, and zero total moment gives

$$k_{\rm slide}=\frac{h_1^3k_1+h_2^3k_2}{h_1^3+h_2^3}.$$

For $k_1=k_2=k_0$ this is $k_0$, as expected of nested bowls. When $k_{\rm slide}\neq0$, the ratio of the two results is

$$\frac{k}{k_{\rm slide}}=\frac{h_1^3+h_2^3}{H^3}=1-3s(1-s),\qquad s=\frac{h_1}{H}.$$

The product $s(1-s)$ is largest at $s=1/2$, so the ratio has its minimum, $1/4$, for equal thicknesses. If one wafer is much thinner than the other, $s$ tends to 0 or 1 and the ratio tends to 1.

## Comment 5. On the word "retain"

**Problem.** A nested pair of equal wafers retains one quarter of its curvature. What fraction of the elastic energy stored on the chucks does it retain?

**Solution.** With equal strains $\varepsilon$ along $x$ and $y$, the energy density is $\tfrac12(\sigma\varepsilon+\sigma\varepsilon)=M\varepsilon^2$. Define

$$S=h_1^3k_1+h_2^3k_2,\qquad Q=h_1^3k_1^2+h_2^3k_2^2.$$

Integration of the strain from Comment 3 gives the energy per unit area

$$U(e,k)=MHe^2+\frac{M}{12}\left(H^3k^2-2Sk+Q\right).$$

Its minimum lies at $e=0$ and $k=S/H^3$, which confirms the force and moment balance by a second route. The energy is $MQ/12$ in the flat state and $M(Q-H^3k^2)/12$ after release. For $Q>0$ the retained fraction is

$$\eta=1-\frac{H^3k^2}{Q}.$$

For equal wafers with $k_1=k_2=k_0$, $H^3k^2=h^3k_0^2/2$ and $Q=2h^3k_0^2$, so $\eta=3/4$. The pair loses three quarters of its curvature but keeps three quarters of its stored energy. For $k_1=-k_2$ the stack stays flat and $\eta=1$: a flat stack need not be free of stress.

## Comment 6. Two GaAs wafers of unequal curvature

**Problem.** Two (001) GaAs wafers, each 350 µm thick and 75 mm in radius, have the given curvatures $k_1=$ 0.012 $\mathrm{m^{-1}}$ and $k_2=$ 0.006 $\mathrm{m^{-1}}$ in the stack orientation. They are bonded flat and released. Find the curvature, the height of the centre above the edge, the locked-in strain difference and the retained energy fraction. Repeat the calculation with wafer 2 turned over before bonding.

**Solution.** The thicknesses are equal, so $k=(k_1+k_2)/8$. The centre stands $b=kR_w^2/2$ above the edge, where $R_w$ is the wafer radius. Before bonding, this height is 33.8 µm for wafer 1 and 16.9 µm for wafer 2.

The other two quantities follow from Comments 2 and 5:

$$\Delta=\frac{h(k_1+k_2)}{2},\qquad \eta=1-\frac{(k_1+k_2)^2}{8(k_1^2+k_2^2)}.$$

Turning wafer 2 over replaces $k_2$ by $-k_2$ in all three formulas.

| Quantity | Stack orientation as given | Wafer 2 turned over |
|---|---:|---:|
| Curvature $k$ ($\mathrm{m^{-1}}$) | 0.00225 | 7.50 × 10⁻⁴ |
| Centre height $b$ (µm) | 6.33 | 2.11 |
| Strain difference $\Delta$ | 3.15 × 10⁻⁶ | 1.05 × 10⁻⁶ |
| Retained energy $\eta$ (%) | 77.5 | 97.5 |

In both arrangements the stack is flatter than either wafer was. Turning wafer 2 over lowers the curvature further, yet it raises the retained energy.

The strain profile of the first arrangement shows where the stress sits. From bottom to top, the strains are

- 1.31 × 10⁻⁶ at the lower outer face,
- −2.10 × 10⁻⁶ at the bond on the side of wafer 1,
- 1.05 × 10⁻⁶ at the bond on the side of wafer 2,
- −2.62 × 10⁻⁷ at the upper outer face.

The step at the bond equals $\Delta$. No elastic constant of GaAs enters these curvatures, heights, strains or energy fractions, since $M$ has cancelled from each of them.